\section*{Exposure Needed to Coat a Long Cylindrical Pore}

When the pulse time for coating a deep hole is calculated, one must decide whether a single quadratic term will do or whether the coverage of the whole wall has to be followed. The quadratic term makes a hole of twice the depth and the same diameter cost four times the exposure, and it contains no sticking probability. It is therefore cheap to use, but it is a leading term for long pores, and it can fail badly for radicals that are lost on walls already coated. The derivation below gives the coefficient $3/2$ and the conditions for its use.

Take a cylindrical pore closed at the bottom, with diameter $d$, depth $L$ and aspect ratio $a=L/d$. The gas above it has constant pressure $P$ and temperature $T$, and its molecules have mass $m$. Inside the pore the molecules collide with the wall but not with each other. A molecule that does not bind leaves the wall in a random direction distributed by the cosine law. There are $n_s$ binding sites per unit area, and each binds one molecule irreversibly.

The flux into the mouth follows from the Maxwell distribution of the velocity component $v$ along the axis. With number density $n=P/k_BT$,
\begin{align}
J&=n\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv \nonumber\\
&=n\sqrt{\frac{m}{2\pi k_BT}}\,\frac{k_BT}{m}
=\frac{P}{\sqrt{2\pi mk_BT}} .
\end{align}
In a time $t$ a flat surface receives $Jt$ molecules per unit area. The natural measure of exposure is this number per site,
\begin{equation}
E=\frac{Jt}{n_s},\qquad Pt=E\,n_s\sqrt{2\pi mk_BT}. \label{exposure}
\end{equation}
From here on, axial distances are in units of $d$.

To find how much of the mouth flux reaches a given depth, we need the probabilities of flight between parts of the wall. Under the cosine law, the exchange between surface elements $dA_1$ and $dA_2$ a distance $\ell$ apart is
\begin{equation}
\frac{\cos\vartheta_1\cos\vartheta_2}{\pi \ell^2}\,dA_1dA_2 ,
\end{equation}
where the angles are measured from the normals. The expression is symmetric, so area times flight probability is the same in both directions; this is reciprocity. If both elements lie on a sphere of radius $R$, the chord makes the same angle $\vartheta$ with both normals and $\ell=2R\cos\vartheta$. The exchange is then $dA_1dA_2/(4\pi R^2)$, wherever the elements are.

Two cross-sections of the pore, a distance $ud$ apart, are equal coaxial discs whose rims lie on a common sphere with $R^2=(d/2)^2+(ud/2)^2$. A line passing through both discs meets the sphere in the two outer caps, and a line joining these caps passes through both discs. The discs therefore exchange as much as the caps. Each cap has height $R-ud/2$ and area $2\pi R(R-ud/2)$. If $F$ is the probability that a molecule leaving one disc towards the other reaches it directly,
\begin{equation}
\frac{\pi d^2}{4}F=\frac{[2\pi R(R-ud/2)]^2}{4\pi R^2}
=\pi\left(R-\frac{ud}{2}\right)^2 .
\end{equation}
Dividing by the disc area and using $2R/d=\sqrt{1+u^2}$ gives
\begin{equation}
F(u)=\left(\sqrt{1+u^2}-u\right)^2 .
\end{equation}

Molecules that pass the disc at $u$ but not the one at $u+du$ hit the ring between them, with probability $-F'(u)\,du$. The ring has area $\pi d^2du$ and the disc $\pi d^2/4$. By reciprocity, a molecule leaving a ring passes through a disc at distance $u$ with probability $-F'(u)/4$. Differencing once more gives the probability, per unit $u$, of flight from one ring to another:
\begin{equation}
K(u)=\frac{F''(u)}{4}
=1-\frac{u^3+\tfrac32u}{(1+u^2)^{3/2}} .
\end{equation}
The last form follows from $F=1+2u^2-2u\sqrt{1+u^2}$ by two differentiations. Since $F'(0)=-2$ and $F'(\infty)=0$, flights in both directions add up to $2\int_0^\infty K\,du=1$, as they must in an endless tube.

Transport over long distances depends on the second moment. Integrating by parts twice, with boundary terms that vanish because $F\simeq1/(4u^2)$ at large $u$, and then setting $u=\sinh q$, so that $\sqrt{1+u^2}-u=e^{-q}$, we find
\begin{align}
\int_0^\infty u^2K\,du&=\frac12\int_0^\infty F\,du
=\frac12\int_0^\infty e^{-2q}\cosh q\,dq \nonumber\\
&=\frac14\left(1+\frac13\right)=\frac13 .
\end{align}
Direct integration of the cosine law around a ring gives $0.33334$ for this moment.

Now let $I(x)$ be the flux striking the wall at depth $x$. Where the wall is saturated, the same flux leaves it. Consider a cross-section at $x$, with rings at distance $v$ on the mouth side and $w$ on the far side. If $I$ varies slowly, $I(x-v)-I(x+w)=-(v+w)I'(x)$. The net current towards the bottom is
\begin{align}
C&=\pi d^2\int_0^\infty\!\!\int_0^\infty K(v+w)
[I(x-v)-I(x+w)]\,dv\,dw \nonumber\\
&=-\pi d^2I'(x)\int_0^\infty u^2K(u)\,du
=-\frac{\pi d^2}{3}I'(x). \label{current}
\end{align}
In the second line $u=v+w$. One factor $u$ comes from the flux difference and the other from the range of $v$ available at fixed $u$.

Suppose first that each molecule sticks at its first contact with an empty wall, and that the wall is saturated down to depth $x$ and empty beyond. To leading order in a long pore, $I=J$ at the mouth and $I=0$ at the front. In the steady state $C$ is constant, so $I$ falls linearly and $I'=-J/x$. The mouth receives $J\pi d^2/4$ molecules per unit time, and the fraction that reaches the front is
\begin{equation}
W(x)=\frac{\pi d^2J/(3x)}{\pi d^2J/4}=\frac{4}{3x}. \label{trans}
\end{equation}
This is a long-tube limit. At $x=5$ it gives $0.267$, whereas the full ballistic equation gives $0.1909$; tracing 100\,000 molecules in three dimensions gives $0.1905$. The full $W$ is $5\%$ below the limit at $x=50$ and $1.6\%$ below it at $x=200$.

Advancing the front by $dx$ requires $n_s\pi d^2dx$ molecules. Equating these to the arrivals in time $dt$,
\begin{equation}
n_s\pi d^2\,dx=J\frac{\pi d^2}{4}W(x)\,dt
\quad\Longrightarrow\quad
dE=\frac{4\,dx}{W(x)}=3x\,dx .
\end{equation}
Integration from the mouth to the bottom yields
\begin{equation}
E\simeq\frac32a^2,\qquad
Pt\simeq\frac32\left(\frac Ld\right)^2n_s\sqrt{2\pi mk_BT}. \label{main}
\end{equation}
The factor $4$ is the ratio of wall area per diameter of depth to mouth area, $3/4$ comes from the transmission, and $1/2$ from the integration. Since supply falls as the inverse of the depth already coated, the front advances as the square root of the exposure, $x=\sqrt{2E/3}$.

The balance uses a steady current while the front moves. This is justified when the gas stored in the pore is negligible beside the sites to be filled. Per unit depth their ratio is at most $(n\pi d^2/4)/(n_s\pi d)=nd/(4n_s)$, with $d$ here as a length.

A real front is not sharp. If a molecule sticks to an empty site with probability $s$, the coverage $\theta$ obeys
\begin{equation}
\frac{d\theta}{dE}=s(1-\theta)i,\qquad i=\frac IJ . \label{langmuir}
\end{equation}
Divide the surface into elements labelled $j$. Let $Q_{jk}$ be the probability that a molecule leaving $j$ lands on $k$, and $p_j$ the probability that it leaves through the mouth. Each element sends back what arrives minus what binds. Reciprocity expresses the arrivals at $j$ through the flights from $j$:
\begin{equation}
i_j=p_j+\sum_kQ_{jk}\left(i_k-\frac{d\theta_k}{dE}\right).
\end{equation}
Define the accumulated flux $\Phi_j=\int_0^E i_j\,dE'$. Integrating this balance and \eqref{langmuir} from an empty surface removes time from the problem:
\begin{equation}
\Phi_j=E\,p_j+\sum_kQ_{jk}(\Phi_k-\theta_k),\qquad
\theta_j=1-e^{-s\Phi_j}. \label{static}
\end{equation}
The exposure for a chosen final coverage thus follows from a static equation. With at least $95\%$ coverage required everywhere, for $a=20$ and $s=1$ it gives $E=683$ on a grid of 100 rings, while following the coverage step by step on the same grid gives $688$; for $s=0.05$ the values are $733$ and $736$. Finer grids raise the static values by about $1\%$.

In a long pore, \eqref{static} can be replaced by its slowly varying form. The decrease of the current \eqref{current} across a slice equals the binding there, so $I''/3=J\,d\theta/dE$. Dividing by $J$ and integrating over exposure,
\begin{equation}
\Phi''=3\theta,\qquad \Phi'(0)=0,\qquad \Phi(a)=E, \label{diff}
\end{equation}
where distance $y$ is now measured from the bottom. The slope vanishes there because the small uptake of the bottom disc is neglected at this order. Let filling end when the least-covered site has coverage $\theta_m$. In \eqref{diff} that site is at $y=0$, where $\Phi_m=-\ln(1-\theta_m)/s$. Two integrations give
\begin{equation}
E-\Phi_m=3\int_0^a(a-y)\,\theta(y)\,dy .
\end{equation}
Since $\theta_m\le\theta\le1$,
\begin{equation}
\theta_m\,\frac32a^2\le E-\Phi_m\le\frac32a^2 .
\end{equation}
The lower bound can be sharpened. From $\Phi''\ge3\theta_m$ we have $\Phi\ge\Phi_m+\tfrac32\theta_my^2$. The shortfall from the upper bound is therefore
\begin{align}
3\int_0^a(a-y)e^{-s\Phi}dy
&\le3a(1-\theta_m)\int_0^\infty e^{-3s\theta_my^2/2}dy \nonumber\\
&=3a(1-\theta_m)\sqrt{\frac{\pi}{6s\theta_m}} . \label{deficit}
\end{align}
At fixed $s$ and $\theta_m$ it grows no faster than $a$, and $\Phi_m$ does not grow at all. Within the diffusive equation the coefficient of $a^2$ is thus $3/2$ for any fixed nonzero sticking probability. Sticking sets how long a pore is long enough for this term to dominate: at fixed $\theta_m$ it is sufficient that $sa^2$ is large compared with $\ln[1/(1-\theta_m)]$ and that $a\sqrt s$ is large.

Sticking also sets the width of the front. On an empty wall the flux obeys $I''=3sI$ and decays over $1/\sqrt{3s}$ diameters. For $s=0.01$ this is $5.8$ diameters. For $s=1$ the formula would give less than one diameter, too short for a slowly varying description, and the ballistic equation is needed to resolve the front.

The coefficient can be tested separately from the end effects. In the step-by-step calculation for $a=20$ and $s=1$, take the exposures at which the wall reaches half coverage at three depths spaced by four diameters, $8.1$, $12.1$ and $16.1$. Their second difference, divided by $4^2$, cancels any constant and linear terms and should approach $3$, the second derivative of $\tfrac32x^2$. The result is $3.08$.

The complete exposure approaches the law more slowly. For $s=1$ and at least $95\%$ coverage everywhere, the ballistic equation gives $E/(\tfrac32a^2)=1.122$, $1.064$, $1.034$ and $1.018$ at $a=25$, $50$, $100$ and $200$. The excess falls somewhat more slowly than $1/a$. One might hope to obtain it by keeping the full $W$ in the sharp-front argument and adding the exposure $1/W(a)$ for the bottom disc. At $a=50$ this gives $4152$, against $3991$ from the ballistic equation and $3750$ from the leading term. The refinement turns an underestimate of $6\%$ into an overestimate of $4\%$, both relative to the ballistic value, so at this depth it does not give the excess correctly.

The ballistic solution also shows that, when sticking is strong, the bottom disc is a poor place to judge completion. At $a=50$ and $s=1$ its accumulated flux exceeds the smallest value in the pore by about $2$. When the least-covered site has $95\%$ coverage, with $\Phi_m=\ln20=3.0$, the disc already has about $99.3\%$. For $s=0.01$ the lead in accumulated flux is nearly the same, but it hardly changes the coverage: the disc then has about $95.1\%$. The disc looks straight up the pore. The probability density for its view of the wall at distance $u$ is $-F'\simeq1/(2u^3)$, while $\Phi$ rises there as $\tfrac32u^2$. Their product, $3/(4u)$, gives a logarithmically growing direct contribution. For a wall ring the corresponding density is $K\simeq3/(8u^4)$, and the direct contribution converges. The computed lead does grow, reaching about $2.9$ at $a=200$. The estimate does not fix how fast it grows, because it leaves out re-emission from the disc to the nearby wall.

Radicals bring a stronger limitation. Suppose a radical striking a covered site is lost by recombination with probability $r$, without using a site. The accumulated loss per site is, by \eqref{langmuir},
\begin{equation}
r\int_0^E\theta i\,dE'=r\int_0^E i\,dE'-r\int_0^E(1-\theta)i\,dE'
=r\Phi-\frac rs\theta .
\end{equation}
Adding it to the binding in \eqref{diff} gives $\Phi''=3[\theta+r\Phi-(r/s)\theta]$. For $r\ll s$ and nearly complete coverage this becomes
\begin{equation}
\Phi''=3(1+r\Phi).
\end{equation}
The combination $\Phi+1/r$ obeys a homogeneous equation and has zero slope at the bottom, so
\begin{equation}
\Phi(y)+\frac1r=\left(\Phi_m+\frac1r\right)\cosh\left(y\sqrt{3r}\right).
\end{equation}
Setting $y=a$, and taking $\Phi_m$ small compared with both $1/r$ and $a^2$,
\begin{equation}
E\simeq\frac{\cosh(a\sqrt{3r})-1}{r}
=\frac32a^2\left(1+\frac{ra^2}{4}+\cdots\right). \label{radical}
\end{equation}
The quadratic law thus requires $ra^2\ll1$. When $a\sqrt{3r}$ reaches a few units, \eqref{radical} approaches $e^{a\sqrt{3r}}/(2r)$: the exposure rises steeply with depth, because far more radicals die on the coated wall than reach the front. This exponential growth does not continue in still deeper pores. Radicals flying straight from the mouth strike the wall at depth $a$ with a flux $-F'(a)J/4\simeq J/(8a^3)$, which falls only as a power of the depth. Long flights, both from the mouth and from one part of the wall to another, make \eqref{radical} overestimate the exposure, eventually by orders of magnitude. The bottom disc, which faces the mouth, receives the larger direct flux $F(a)J\simeq J/(4a^2)$ and re-emits it to the nearby wall. The error is serious even while the direct flux to the wall is small beside the flux that diffuses along the pore: for $a=50$, $s=1$ and $r=0.01$, \eqref{radical} already gives more than twice the ballistic exposure.

For $a=50$ and a chosen $r=10^{-3}$, $a\sqrt{3r}=2.74$ and \eqref{radical} gives $6765$. The ballistic equation with $s=1$ gives $7292$, which is $1.83$ times its value without recombination. Keeping $ra^2=2.5$ while increasing $a$ to $200$ reduces the excess of the ballistic result over \eqref{radical} from $7.8\%$ to $2.2\%$.

As an example in process units, consider the metal half-cycle of HfO$_2$ deposition from tetrakis(dimethylamido)hafnium, in a hole $100$ nm wide and $5000$ nm deep. Such a hole might be etched through an interlayer oxide to hold a capacitor. The temperature is $500$ K and the precursor pressure $0.1$ Torr. A film density of $9$ g/cm$^3$ and a growth of $0.1$ nm per cycle, both rough typical values, correspond to $n_s=2.575$ Hf atoms per nm$^2$. The mouth flux is $J=8.34\times10^4$ nm$^{-2}$\,s$^{-1}$. Saturating a flat surface at unit sticking would take at least
\begin{equation}
P\frac{n_s}{J}=0.1\times\frac{2.575}{8.34\times10^4}
=3.09\times10^{-6}\ \text{Torr s}.
\end{equation}
With $a=50$, the leading law multiplies this by $\tfrac32\times50^2=3750$:
\begin{equation}
Pt\simeq0.0116\ \text{Torr s}=1.54\ \text{Pa s},\qquad t\simeq0.116\ \text{s}.
\end{equation}

For a rough sticking probability of $0.01$ and at least $95\%$ coverage everywhere, the ballistic equation gives $E=4241$, or $0.0131$ Torr s and $0.131$ s. This is $13\%$ above the leading law. About half of the difference, $241$, is already present at $s=1$; lowering $s$ to $0.01$ adds the other $250$. The diffusive equation predicts $252$ for this second part. It is smaller than the rise of $\Phi_m$ from $3.0$ to $299.6$ because the lower part of the pore is left slightly unsaturated, the shortfall bounded by \eqref{deficit}. A hundredfold reduction in sticking thus costs only $6\%$ more exposure in this hole.

The neglected effects differ greatly in size. At a total pressure of $1$ Torr and with a rough collision diameter of $0.7$ nm, the mean free path is about $24\,000$ nm. The pore diameter is $0.4\%$ of that, so collisions in the gas matter little. The stored gas amounts to $2\times10^{-5}$ of the wall sites. Narrowing matters more: once a film $5$ nm thick covers the wall, the open diameter is $90$ nm, and at fixed depth the leading exposure rises by $(100/90)^2=1.23$. A pulse timed for the first cycle would then be too short for the last.

In a real reactor the assumption of constant pressure at the mouth may also fail, since many holes filled at once can deplete the gas above them. The exposure in \eqref{main} is the one delivered at the mouth, not the one set at the gas inlet. Desorption, and reaction products that block sites, would change the irreversible uptake assumed here; their effect depends on the chemistry and is not estimated. If the material around the hole is porous and takes up precursor, the pulse must supply that uptake too. It can be added to $n_s$, per unit area of the hole wall, if it is complete before the front moves on; slower uptake is outside this model.

\section*{Computed results}
\begin{verbatim}
Disc view factor at gap 0.7: 0.271082
Kernel norm: 1.000000; half moment: 0.333341
W at a=5, rays: 0.1905; equation: 0.1909
W at a=50: 0.02528; at a=200: 0.006560
(3/4)aW at a=50: 0.9479; at a=200: 0.9840
Curvature of front exposure (limit 3): 3.082
a=20, s=1, r=0: time E=688.0, static E=683.1
a=20, s=0.05, r=0: time E=736.3, static E=732.6
a=20, s=1, r=0.005: time E=1137.3, static E=1129.7
a=25, s=1: E=1051.6, E/(1.5a^2)=1.1217
a=50, s=1: E=3991.2, E/(1.5a^2)=1.0643
a=100, s=1: E=15513.7, E/(1.5a^2)=1.0342
a=200, s=1: E=61095.6, E/(1.5a^2)=1.0183
a=25: bottom-disc phi minus least phi = 1.56
a=50: bottom-disc phi minus least phi = 1.93
a=100: bottom-disc phi minus least phi = 2.36
a=200: bottom-disc phi minus least phi = 2.86
a=50, r=1.000e-03: E=7291.8, cosh law=6765.1
a=100, r=2.500e-04: E=28187.2, cosh law=27060.4
a=200, r=6.250e-05: E=110673.4, cosh law=108241.4
Hole: diameter 100 nm, depth 5000 nm, a=50
Temperature: 500 K; precursor mass: 354.80 u
Precursor pressure: 0.1 Torr; total: 1 Torr
HfO2 density: 9 g/cm3; growth: 0.1 nm/cycle
Site density: 2.575 nm^-2
Mouth flux: 8.3401e+04 nm^-2 s^-1
Flat-surface exposure unit: 3.0874e-06 Torr s
Leading scaled exposure: 3750.0
Leading exposure: 0.01158 Torr s = 1.5436 Pa s
Leading pulse time: 0.1158 s
Sharp front with full W and bottom: E=4152.2
Coverage target at least-covered site: 0.95
Full ballistic, s=1: E=3991.2, 0.01232 Torr s
Full ballistic, s=0.01: E=4241.4, 0.01309 Torr s
Full pulse time, s=0.01: 0.1309 s
Low-sticking result / leading law: 1.1310
Sticking shift: ballistic 250.2, diffusive 251.8
Least phi for s=0.01: 299.6
Radical case r=0.001: E/no-loss E=1.827
Collision diameter: 0.7 nm; free path: 23784 nm
Pore diameter / free path: 4.204e-03
Stored gas / wall sites: 1.875e-05
Film thickness: 5 nm; leading-law factor: 1.2346
\end{verbatim}
